# Counting light-emptied interface traps from a capacitance–voltage shift

## Problem

A capacitor consists of a metal gate, 50 nm of SiO2 and n-type 4H-SiC. The oxide has relative permittivity 3.9. The capacitor is first held in accumulation, where electrons crowd at the SiC surface and fill the interface traps. It is then swept into depletion in the dark, and its high-frequency capacitance is recorded against gate voltage.

Ultraviolet light now shines on the depleted capacitor and empties deep traps at the interface. After the light is switched off the curve is recorded again. At equal capacitance, in depletion, the gate voltage is 2 V more negative than before. Neglect any charging of the oxide.

1. Why does the curve move towards negative voltage, and does it matter whether the traps are donor-like or acceptor-like?
2. Derive the relation between the shift and the number \(N\) of emptied traps per unit area.
3. Find \(N\).
4. Why must the shift be read in depletion, and why did the dark sweep leave the deep traps full?

Use atomic units in the algebra: \(\hbar=m_e=e=4\pi\varepsilon_0=1\). An electron has charge \(-1\), and Gauss's law for the displacement \(D=\kappa F\), with \(F\) the electric field, reads \(dD/dx=4\pi\rho\).

## Hints

**Hint 1.** Compare the charge of one trap before and after it loses an electron. Do this for a trap that is neutral when full and for one that is neutral when empty.

**Hint 2.** The gate voltage is a sum of a constant, the potential drop in the oxide and the band bending in the semiconductor. Which of these can differ between two states of equal capacitance?

**Hint 3.** The traps are too slow to follow the probe signal. The measured capacitance is then that of two capacitors in series.

**Hint 4.** An empty trap captures electrons at a rate proportional to the electron density at the surface. How does that density depend on the band bending?

## Full solution

### 1. Sign of the charge

A donor-like trap is neutral when full and has charge \(+1\) when empty. An acceptor-like trap has charge \(-1\) when full and is neutral when empty. Either way, the loss of one electron changes the charge by \(+1\). If \(N\) traps per unit area are emptied, the interface charge per unit area changes by

\[
\Delta Q_{it}=+N .
\]

The type of trap affects the position of the dark curve, but not the shift. To restore the same state of the semiconductor, the gate must supply additional negative charge that balances \(+N\). The gate voltage therefore becomes more negative.

### 2. From charge to voltage

Let \(x=0\) be the gate and \(x=t\) the interface, and let \(F_{ox}\) be the oxide field, positive when it points from the gate to the semiconductor. There is no field inside the metal, so Gauss's law gives the gate charge per unit area as

\[
Q_g=\frac{\kappa F_{ox}}{4\pi}.
\]

With no charge in the oxide the field there is uniform, and the potential drop is

\[
V_{ox}=F_{ox}t=\frac{4\pi t}{\kappa}Q_g=\frac{Q_g}{C_{ox}},\qquad C_{ox}=\frac{\kappa}{4\pi t}.
\]

The whole device is neutral. With \(Q_s\) the charge per unit area in the semiconductor, \(Q_g=-(Q_s+Q_{it})\). Let \(\psi_s\) be the potential at the SiC surface relative to the neutral interior; it is negative in depletion. Then

\[
V_G=V_0+\psi_s-\frac{Q_s+Q_{it}}{C_{ox}} ,
\]

where the constant \(V_0\) holds the difference of the work functions. Fixed oxide charge that the light leaves unchanged would only alter this constant.

The next step is to show what equal capacitance implies. A small, fast change of gate voltage leaves \(Q_{it}\) frozen, so \(dQ_g=-dQ_s\), and

\[
\frac1C=\frac{dV_G}{dQ_g}=\frac{dV_{ox}}{dQ_g}+\frac{d\psi_s}{dQ_g}
=\frac1{C_{ox}}+\frac1{C_s},\qquad C_s=-\frac{dQ_s}{d\psi_s}.
\]

In depletion the electrons have left a layer of width \(W\), in which the donors, of density \(N_D\), are uncovered. With \(z\) the distance from the interface, Poisson's equation is \(\phi''(z)=-4\pi N_D/\kappa_s\). The potential and the field vanish at \(z=W\), so two integrations give

\[
\phi(z)=-\frac{2\pi N_D}{\kappa_s}(W-z)^2,\qquad
\psi_s=-\frac{2\pi N_DW^2}{\kappa_s},\qquad Q_s=N_DW .
\]

Differentiating both with respect to \(W\),

\[
C_s=-\frac{N_D}{-4\pi N_DW/\kappa_s}=\frac{\kappa_s}{4\pi W}.
\]

Each value of \(C\) therefore belongs to one value of \(W\), and hence to one \(\psi_s\) and one \(Q_s\), provided the doping is unchanged and no free holes lie at the surface. Now subtract the gate voltages of the two curves at equal \(C\). The terms \(V_0\), \(\psi_s\) and \(Q_s\) cancel, leaving

\[
V_{light}-V_{dark}=-\frac{\Delta Q_{it}}{C_{ox}}=-\frac{N}{C_{ox}} .
\]

Writing \(\Delta V>0\) for the size of the shift,

\[
\boxed{N=C_{ox}\,\Delta V=\frac{\kappa\,\Delta V}{4\pi t}}
\]

The semiconductor's permittivity and doping have dropped out. They decide which capacitance belongs to which band bending, but not the distance between the two curves.

For a given \(N\), the shift \(4\pi tN/\kappa\) is proportional to the oxide thickness. The same traps under 5 nm of oxide would shift the curve by 0.2 V, so a thick oxide makes the traps easier to see.

### 3. The number

In atomic units the thickness is 944.86 bohr and the shift is 0.073499 hartree per unit charge. Hence

\[
N=\frac{3.9\times0.073499}{4\pi\times944.86}=2.414\times10^{-5}\ \text{bohr}^{-2}.
\]

Since 944.86 bohr are 50 nm, one bohr is \(5.292\times10^{-9}\) cm, and

\[
N=\frac{2.414\times10^{-5}}{(5.292\times10^{-9}\ \text{cm})^2}
\approx 8.6\times10^{11}\ \text{cm}^{-2}.
\]

In laboratory units, the oxide capacitance is 69.06 nF/cm2. Multiplication by 2 V and division by the elementary charge gives the same number.

An oxide 1 nm thicker than assumed would lower \(N\) by \(1.7\times10^{10}\) cm\(^{-2}\), or 2%. The second figure of the result can thus be trusted only if the thickness and the shift are known to about one per cent.

This is a number of traps per area. It is neither a density per unit energy, which would require knowing the energy range that was emptied, nor the total number of traps, since some may have stayed full.

### A worked operating point

Take rough typical values for the SiC: relative permittivity 9.7 and \(10^{16}\) donors per cm\(^3\), at 300 K. To include the electrons at the edge of the depletion layer, Poisson's equation was solved numerically with the SiC charge density

\[
\rho=N_D\left(1-e^{\phi/kT}\right),
\]

by finite volumes and Newton's method. The emptied traps entered as a frozen sheet of \(8.621\times10^{11}\) positive charges per cm\(^2\) at the interface, and the capacitance was found from the linear response to a small change of gate voltage.

At a band bending of \(-0.8\) V the capacitance is 20.82 nF/cm2. The series formula then gives \(W=288\) nm. The abrupt formula of part 2 would give 293 nm at this bending; the electrons at the edge of the layer replace \(|\psi_s|\) by \(|\psi_s|-kT\). The uncovered donors amount to

\[
N_DW=10^{16}\times2.88\times10^{-5}=2.88\times10^{11}\ \text{cm}^{-2}.
\]

Take donor-like traps and no fixed charge, so that in the dark the gate balances these donors alone. Any other frozen charge would change the oxide drops below, but not the gate voltages measured from the dark flat band. The oxide drop is \(-0.67\) V, and the gate stands at \(-1.47\) V from the flat-band voltage of the dark curve. After illumination the gate must balance \((2.88+8.62)\times10^{11}=11.5\times10^{11}\) charges per cm\(^2\). The oxide drop becomes \(-2.67\) V and the gate voltage \(-3.47\) V. The band bending is the same in both states; the extra 2 V lies across the oxide.

With the same frozen sheet, the computed shift is also \(-2.00\) V at band bendings of \(-0.4\) V and \(-1.2\) V. The curves are parallel as long as the traps keep their charge.

### 4. When the traps keep their charge

An empty trap captures electrons at the rate \(\sigma v n_s\). Here \(\sigma\) is its capture cross section, \(v\) the thermal speed and \(n_s\) the electron density at the surface. In depletion

\[
n_s=N_De^{\psi_s/kT}.
\]

Take \(\sigma=10^{-15}\) cm\(^2\) as a rough value and \(v=1.85\times10^7\) cm/s. At \(\psi_s=-0.8\) V the density is \(n_s=3.6\times10^2\) cm\(^{-3}\), and the recapture time is

\[
\tau=\frac1{\sigma vn_s}=1.5\times10^5\ \text{s},
\]

nearly two days. At flat band \(n_s=N_D\), and \(\tau\) is only \(5\times10^{-9}\) s. The traps then refill before a slow voltage sweep can register them as empty, and the shift disappears. Even at \(-0.4\) V the recapture time is shorter than at \(-0.8\) V by the factor \(e^{0.4/0.02585}\approx5\times10^6\), which leaves about 0.03 s. The parallel shift computed there with frozen charge would not survive an ordinary sweep.

This also fixes the procedure. The light must act at a gate voltage that keeps the surface depleted after the traps have emptied, here about \(-3.5\) V or below, and the second curve must be swept from there towards flat band. At a fixed \(-1.47\) V the emptied traps would bring the surface to flat band, and recapture would leave only about 0.3 V of the shift 10 s after the light is switched off.

These times describe capture from the conduction band. An empty trap near the valence band can also refill by taking an electron from that band, which leaves a free hole. With a rate prefactor similar to that for electrons, traps within roughly 0.9 eV of the valence band do so in less than 1000 s at 300 K. The field draws the hole to the surface, and while it stays there it shifts the curve about as much as the empty trap did (see variation 1). Once it has recombined with an electron, its share of the shift is gone. For such traps the shift therefore measures the positive charge still present at the reading, which need not equal the number of traps that the light emptied.

The dark sweep raises the opposite question: why did the full traps not empty? Let a trap lie at energy \(E\) below the conduction band, and let \(e_n\) be its emission rate when full. In equilibrium, capture and emission balance:

\[
\sigma v n(1-f)=e_nf .
\]

Leaving out a degeneracy factor of the trap, the occupation \(f\) obeys \(f/(1-f)=e^{(E_F-E_t)/kT}\), where \(E_t=E_c-E\) is the trap level and \(E_c\) the conduction-band edge. The electron density is \(n=N_ce^{-(E_c-E_F)/kT}\), with \(N_c\) the effective density of conduction states. Solving for the emission rate,

\[
e_n=\sigma vn\,\frac{1-f}{f}
=\sigma vN_c\,e^{-(E_c-E_F)/kT}e^{-(E_F-E_t)/kT}
=\sigma vN_c\,e^{-E/kT}.
\]

The Fermi level has cancelled, so the rate also applies away from equilibrium. During a wait \(t_w\) in deep depletion, where recapture is negligible, traps empty if \(e_nt_w\) is well above one and stay full if it is well below one. The boundary is

\[
E^*=kT\ln(\sigma vN_ct_w).
\]

With three conduction-band valleys and a rough mass of 0.4 electron masses in each, \(N_c=1.9\times10^{19}\) cm\(^{-3}\) at 300 K. For a wait of 1000 s,

\[
E^*=0.02585\ \text{eV}\times\ln(3.5\times10^{14})=0.87\ \text{eV}.
\]

Traps well below this depth stay full in the dark, even when the Fermi level has moved below them. At \(\psi_s=-0.8\) V the Fermi level at the surface lies \(kT\ln(N_c/N_D)+0.8\ \text{eV}\approx1.0\) eV below the conduction band. Traps well below that level would be full even in equilibrium. At this bending, slow emission is needed only for the full traps between about 0.87 and 1.0 eV. If the gate voltage is held fixed during illumination, however, the dark capacitor has first been taken to \(-3.47\) V or below. At \(-3.47\) V the dark band bending is \(-2.3\) V and the Fermi level lies about 2.5 eV below the conduction band. Slow emission then keeps traps full over a far wider range, from 0.87 eV down towards that level. A cross section ten times larger would raise \(E^*\) by only \(kT\ln10=0.06\) eV. That is about half of the range between 0.87 and 1.0 eV, but small beside the range down to 2.5 eV.

Light can empty traps that the dark sweep leaves full. At a wavelength of 365 nm the photon energy is 3.40 eV, above the rough 4H-SiC gap of 3.26 eV. It can lift a trapped electron into the conduction band, and it also creates holes that a full trap can capture. Both processes leave the trap empty.

### The model and a real capacitor

The oxide thickness, doping and permittivities are in the usual range for a 4H-SiC test capacitor. After illumination the oxide field at the reading is 0.53 MV/cm for donor-like traps and no fixed charge, and 0.13 MV/cm for acceptor-like traps, which are then neutral. Both are far below a rough breakdown field of 10 MV/cm; the larger value is used below. Tunnelling from the gate in the dark is also negligible. For a rough barrier of 3.0 eV, lowered linearly by the oxide drop of 2.67 V, and a tunnelling mass of 0.42 electron masses, the semiclassical transmission probability is about \(10^{-180}\). The weaker assumption is that the light leaves the oxide uncharged. A photon of 3.40 eV can lift an electron from the gate over that barrier into the oxide, where it may be trapped. The first variation shows how far such charge moves the result. A useful check is to refill the interface traps in accumulation and look for a remaining shift. It is not complete, because oxide charge near the interface may be neutralized as well, and some traps may refill slowly.

## Variation 1: charge away from the interface

*Suppose the light also leaves \(N'=10^{11}\) positive charges per cm\(^2\) (a) in the middle of the oxide, or (b) as free holes about 5 nm inside the SiC. How many emptied traps would the simple formula report for this charge alone?*

Compare states of equal \(C\), and hence equal \(W\). The added charge is assumed not to follow the probe signal.

**(a)** Let the sheet lie at distance \(x\) from the gate. The field on its semiconductor side is unchanged, because the charge there is unchanged. Between gate and sheet, Gauss's law lowers the displacement by \(4\pi N'\). The gate voltage changes by \(-4\pi N'x/\kappa\), and multiplication of its size by \(C_{ox}\) gives the apparent number

\[
N_{app}=N'\frac{x}{t}.
\]

Charge at the gate has no effect, and charge at the interface counts fully. In mid-oxide the result is \(5\times10^{10}\) cm\(^{-2}\), which is 6% of the number found above. Trapped electrons would enter with the opposite sign and hide emptied traps.

**(b)** Let the sheet lie at depth \(d<W\) in the SiC. The displacement is now lowered throughout the oxide and over the depth \(d\), so the voltage changes by \(-4\pi N'(t/\kappa+d/\kappa_s)\). Hence

\[
N_{app}=N'\left(1+\frac{\kappa d}{\kappa_st}\right)
=10^{11}\left(1+\frac{3.9\times5}{9.7\times50}\right)
=1.04\times10^{11}\ \text{cm}^{-2}.
\]

Free holes left by the light are thus counted roughly one for one as emptied traps. If they are allowed to redistribute in the probe field at fixed number, the factor 1.04 rises to about 1.09 at this operating point. The formula requires that they have been captured by full traps or have recombined with free electrons before the reading. The field draws them towards the interface, but how long they last there depends on the band bending and on the carrier lifetime in the SiC.

## Variation 2: bulk centres and a hot capacitor

*(a) The light also raises the density of ionized donors in the SiC uniformly by \(n_b=10^{14}\) cm\(^{-3}\). What does this add to the apparent number? (b) Can the shift still be read at \(\psi_s=-0.8\) V if the capacitor is at 450 K?*

**(a)** With the depletion results of part 2, the gate voltage apart from constants is

\[
V_G=-N_D\left(\frac{W}{C_{ox}}+\frac{2\pi W^2}{\kappa_s}\right).
\]

Equal capacitance fixes \(W\). The added donors also move the Fermi level in the neutral SiC, and with it \(V_0\), by \(kT\ln1.01\approx0.3\) mV; this is neglected beside the shift of about 14 mV that follows. Replacing \(N_D\) by \(N_D+n_b\) and multiplying the size of the shift by \(C_{ox}=\kappa/(4\pi t)\) gives

\[
N_{app}=n_b\left(W+\frac{\kappa W^2}{2\kappa_st}\right).
\]

For \(W=288\) nm the bracket is \(288+334=622\) nm, so \(N_{app}=6.2\times10^9\) cm\(^{-2}\), or 0.7% of \(N\). The neglected shift of \(V_0\) has the opposite sign and lowers this to \(6.1\times10^9\) cm\(^{-2}\). The error grows with \(W\), whereas the shift from interface traps does not. Reading the shift at two capacitances can therefore reveal a change of doping, provided the traps stay frozen at both. For the 1% change taken here the added shift grows only from 14 mV at \(-0.8\) V to 20 mV at \(-1.2\) V, so the 2 V shift must be resolved to a few millivolts.

**(b)** At 450 K, \(kT=0.0388\) eV. The surface density at the same bending rises to \(10^{16}e^{-0.8/0.0388}\approx1.1\times10^7\) cm\(^{-3}\), and the thermal speed rises by \(\sqrt{450/300}\). With the same \(\sigma\), the recapture time falls to about 4 s. A slow sweep would lose much of the shift, so the reading must be fast or be made at stronger depletion. Dark emission also reaches deeper: for a wait of 1000 s, \(E^*\) is 1.33 eV. Traps between 0.87 and 1.33 eV that needed light at 300 K can now empty thermally during a wait in sufficiently deep depletion. They then no longer contribute to the difference between the two curves.
